# Twin and matrix nuclei on a growing facet

## Two kinds of island

**Lecturer:** Take a pure crystal of diamond structure with a flat (111) facet against its melt, at fixed pressure and at a uniform temperature $T=T_m-\Delta T$. Here $T_m$ is the melting temperature and $\Delta T>0$ is the undercooling. The facet has no steps of its own, so each new layer starts as an island. A layer means one (111) double layer of atoms, of height $h$. We want the nucleation rate of islands in twin orientation, divided by the rate for islands that continue the existing crystal, which we call the matrix.

**Student:** The crystal underneath fixes where the new atoms go. How can there be two kinds of island?

**Lecturer:** Label each layer by the lateral position, A, B or C, of its upper atoms, so that the matrix is stacked ABCABC. If the top two layers are A and B, the next one can bond to B in position C or in position A. Position C continues the matrix. Position A starts the sequence ABACBA, in which the stacking order is reversed, and this is the twin. A twin island has a twin boundary beneath it, equal in area to the island.

**Student:** That is geometry, and a rate needs energies and kinetics. What are you assuming about those?

**Lecturer:** There are four premises, in which $h$, $L$, $b$ and $t$ are constants.

1. The enthalpy and entropy differences between melt and crystal do not depend on temperature between $T$ and $T_m$. Both are counted for the matter that fills unit volume of crystal, and the enthalpy difference is the latent heat $L$.
2. An island is a circular disc one layer high, far from other islands and from the rim of the facet. Its edge is a step with free energy $b$ per unit length, independent of direction and curvature, and equal for the two kinds of island.
3. The twin boundary has a free energy $t>0$ per unit area. Twin and matrix have the same bulk free energy, and their top faces have the same interfacial free energy with the melt.
4. An island keeps its orientation and gains or loses one atom at a time. The population of islands is in a steady state.

## The free energy of an island

**Student:** Start with the gain. Why should it be proportional to the undercooling?

**Lecturer:** At $T_m$ the melt and the crystal have equal Gibbs free energies, so their entropy difference is $L/T_m$. By premise 1 both differences keep their values at $T$. Freezing unit volume therefore lowers the free energy by

$$L-T\,\frac{L}{T_m}=\frac{L\,\Delta T}{T_m}.$$

Unit area of a new layer has the volume $h$, so the gain per unit area is

$$d=\frac{hL\,\Delta T}{T_m}.\tag{1}$$

Both $d$ and $t$ are energies per area, while $b$ is an energy per length.

**Student:** The island also has a top face in contact with the melt. You have not charged for it.

**Lecturer:** The island covers an equal area of facet that was in contact with the melt before. By premise 3 the face created and the face covered have the same free energy, so they cancel. What remains is the step, the frozen volume and, for a twin, the buried boundary. For a radius $r$ the free energies of formation are

$$G_{\rm mat}=2\pi rb-\pi r^2d,\qquad G_{\rm tw}=2\pi rb-\pi r^2d+\pi r^2t.$$

The boundary term scales with area, as the gain does, so one expression covers both islands:

$$G(r)=2\pi rb-\pi r^2u,\qquad u_{\rm mat}=d,\qquad u_{\rm tw}=d-t.\tag{2}$$

The quantity $u$ is the net driving force per unit area.

**Student:** Then $u$ can be negative for the twin, and you cannot take a maximum of $G$ for granted.

**Lecturer:** The two signs have to be treated separately. For $u>0$, completing the square gives

$$G(r)=W-\pi u\,(r-r^*)^2,\qquad r^*=\frac{b}{u},\qquad W=\frac{\pi b^2}{u}.\tag{3}$$

The free energy has its maximum $W$, the nucleation barrier, at the critical radius $r^*$. Beyond that radius further growth lowers $G$. For $u\le 0$ the slope $2\pi b-2\pi ru$ is positive at every radius, so no size exists beyond which growth lowers the free energy. A twin island thus has a critical radius if and only if $d>t$. By equation (1) this condition reads

$$\Delta T>\Delta T_c,\qquad \Delta T_c=\frac{t\,T_m}{hL}.\tag{4}$$

The matrix island has a critical radius at any positive undercooling.

**Student:** Above that threshold, I would get the extra barrier by putting a twin boundary under the critical matrix island. That costs $\pi r_{\rm mat}^{*2}\,t$.

**Lecturer:** That is the extra free energy at the radius $r^*_{\rm mat}=b/d$, where the twin island is still climbing. Its own maximum lies at the larger radius $r^*_{\rm tw}=b/(d-t)$. Subtracting the two maxima gives

$$W_{\rm tw}-W_{\rm mat}=\pi b^2\left(\frac{1}{d-t}-\frac{1}{d}\right)=\frac{\pi b^2t}{d\,(d-t)}.\tag{5}$$

This equals $\pi r^*_{\rm mat}r^*_{\rm tw}\,t$, with one factor of each radius. Your expression is its term of first order in $t$, and it is smaller than the full difference by the factor $(d-t)/d$.

## From barriers to rates

**Student:** A barrier is still no rate. Why should the height of one point on the curve control how many islands get across?

**Lecturer:** Premise 4 lets us calculate the flux. Let $a$ be the facet area per atom of a layer, so that an island of radius $r$ holds $n=\pi r^2/a$ atoms and has the free energy $G_n=G(r)$. We use equation (2) for all sizes down to $n=1$. Let $c_n$ be the number of islands of one kind and of size $n$ per unit area. Such an island gains atoms at the rate $f_n$ and loses them at the rate $g_n$. We assume that atoms attach at a constant rate $\nu$ per unit length of step, so $f_n=2\pi r\nu$. The net flux from size $n$ to size $n+1$ is

$$J=f_nc_n-g_{n+1}c_{n+1}.$$

In the steady state no size accumulates islands, so $J$ is the same for each $n$. This common flux is the nucleation rate per unit area.

**Student:** You have introduced loss rates that you do not know.

**Lecturer:** Detailed balance fixes them. We take the distribution that carries no flux to be the Boltzmann distribution $C_n=\rho\,e^{-G_n/kT}$, where $k$ is Boltzmann's constant and $\rho$ is a constant number per unit area. Zero flux means $f_nC_n=g_{n+1}C_{n+1}$. Eliminating $g_{n+1}$ and dividing by $f_nC_n$ gives

$$\frac{J}{f_nC_n}=\frac{c_n}{C_n}-\frac{c_{n+1}}{C_{n+1}}.$$

As boundary conditions, the smallest islands are in equilibrium with the melt, $c_1=C_1$, and islands that reach a large size $N$ are counted and removed, $c_N=0$. In the sum from $n=1$ to $N-1$ the right side telescopes to $1-0$. Hence

$$\frac{1}{J}=\sum_{n=1}^{N-1}\frac{e^{G_n/kT}}{\rho f_n}.\tag{6}$$

A nucleus is an island that goes on growing, so we let $N\to\infty$.

**Student:** Below the threshold, couldn't fluctuations still carry a twin island uphill, one atom after another?

**Lecturer:** Equation (6) includes those fluctuations. For $u\le0$ each $G_n$ is positive, so each exponential exceeds 1. Since $f_n$ is proportional to $\sqrt n$, the sum exceeds a constant times $\sum n^{-1/2}$, which diverges as $N\to\infty$. The steady rate is therefore zero. Small twin islands appear and dissolve, but under our premises twin nuclei can grow only for $\Delta T>\Delta T_c$.

**Student:** And for positive $u$, can you evaluate the sum?

**Lecturer:** We add the premise that the critical island holds many atoms and treat $n$ as a continuous variable starting from zero. From $n=\pi r^2/a$ we have $\mathrm dn=2\pi r\,\mathrm dr/a$, so $\mathrm dn/f_n=\mathrm dr/(a\nu)$. With equation (3) the sum becomes a Gaussian integral:

$$\frac1J=\frac{e^{W/kT}}{a\nu\rho}\int_0^\infty e^{-\pi u(r-r^*)^2/kT}\,\mathrm dr.$$

Substitute $y=(r-r^*)\sqrt{\pi u/kT}$. Because $\pi u\,r^{*2}=W$, the lower limit becomes $-\sqrt{W/kT}$, and the integral equals

$$\sqrt{\frac{kT}{\pi u}}\int_{-\sqrt{W/kT}}^{\infty}e^{-y^2}\,\mathrm dy=\frac12\sqrt{\frac{kT}{u}}\left(1+\operatorname{erf}\sqrt{W/kT}\right),$$

where erf is the error function. The rate is then

$$J=K\,e^{-W/kT},\qquad K=\frac{2a\nu\rho\,\sqrt{u/kT}}{1+\operatorname{erf}\sqrt{W/kT}}.\tag{7}$$

The height of the maximum supplies the exponential, and the width of the maximum enters the prefactor $K$.

## The ratio of the rates

**Lecturer:** Write equation (7) for each kind of island and divide:

$$\frac{J_{\rm tw}}{J_{\rm mat}}=\frac{K_{\rm tw}}{K_{\rm mat}}\exp\left(-\frac{W_{\rm tw}-W_{\rm mat}}{kT}\right).$$

Now add the premise of equal prefactors, and call the resulting ratio $R$. Equation (5) gives

$$\boxed{R=\exp\left[-\frac{\pi b^2\,t}{kT\,d\,(d-t)}\right],\qquad d=\frac{hL\,\Delta T}{T_m}>t.}\tag{8}$$

For $d\le t$ the ratio is zero. To shorten the formula, define the reduced matrix barrier $B$ and the reduced twin energy $x$:

$$B=\frac{\pi b^2}{kT\,d},\qquad x=\frac td=\frac{\Delta T_c}{\Delta T},\qquad R=\exp\left(-\frac{Bx}{1-x}\right).\tag{9}$$

**Student:** I object to the equal prefactors. Your own $K$ contains $u$, and $u$ differs between the two islands.

**Lecturer:** Equation (7) lets us calculate what that premise changes. Give both kinds of island the same $a$, $\nu$ and $\rho$, keep the dependence on $u$, and call the ratio $R'$. Since $u_{\rm tw}/u_{\rm mat}=1-x$ and $W_{\rm tw}/kT=B/(1-x)$,

$$R'=R\,\sqrt{1-x}\;\Phi,\qquad \Phi=\frac{1+\operatorname{erf}\sqrt B}{1+\operatorname{erf}\sqrt{B/(1-x)}}.\tag{10}$$

The denominator of $\Phi$ lies between its numerator and 2. The inequality $1-\operatorname{erf}y\le e^{-y^2}$, valid for $y\ge0$, then places $\Phi$ between $1-\tfrac12e^{-B}$ and 1.

**Student:** But the square root goes to zero at the threshold. It changes the ratio by an arbitrarily large factor.

**Lecturer:** It does, so compare the two contributions to the logarithm of the ratio. For $0<x<1$,

$$-\ln(1-x)=\int_0^x\frac{\mathrm ds}{1-s}\le\frac{x}{1-x}.$$

Equation (9) says that $x/(1-x)=|\ln R|/B$. Therefore

$$\left|\ln\sqrt{1-x}\right|\le\frac{|\ln R|}{2B}.\tag{11}$$

The square root changes the logarithm by at most the fraction $1/(2B)$, however close we come to the threshold. Both extra factors in equation (10) are below 1, so $R$ is an upper bound on $R'$.

**Student:** More undercooling lowers both barriers. Why should it favour the twin?

**Lecturer:** It lowers the twin barrier by more. In equation (8), $d$ is proportional to $\Delta T$ and $d-t$ to $\Delta T-\Delta T_c$. The magnitude $X=-\ln R$ of the exponent is thus inversely proportional to $(T_m-\Delta T)\,\Delta T\,(\Delta T-\Delta T_c)$, and

$$\frac{\partial\ln X}{\partial\,\Delta T}=\frac{1}{T_m-\Delta T}-\frac{1}{\Delta T}-\frac{1}{\Delta T-\Delta T_c}.$$

For $\Delta T_c<\Delta T<T_m/2$ the second term outweighs the first, so $X$ falls and $R$ rises with undercooling. As $\Delta T$ approaches $\Delta T_c$ from above, $X$ diverges and $R$ goes continuously to zero. Since $X$ is positive, $R$ stays below 1. It tends to 1 as $t\to0$, where the two islands have the same free energy.

## From the ratio to a probability

**Student:** A ratio of rates is not a probability. What is the chance that the next nucleus is a twin?

**Lecturer:** Assume that the two kinds of nucleation are independent Poisson processes on a facet of area $S$. The probability that neither has occurred by the time $\tau$ is $e^{-S(J_{\rm mat}+J_{\rm tw})\tau}$. The probability of a twin nucleus in the following interval $\mathrm d\tau$ is $SJ_{\rm tw}\,\mathrm d\tau$. Multiplying the two and integrating over the waiting time gives, with equal prefactors,

$$P=\int_0^\infty SJ_{\rm tw}\,e^{-S(J_{\rm mat}+J_{\rm tw})\tau}\,\mathrm d\tau=\frac{J_{\rm tw}}{J_{\rm mat}+J_{\rm tw}}=\frac{R}{1+R}.\tag{12}$$

The area cancels. Thus $R$ is the odds of twin against matrix, and $P$ is less than 1/2 because $R<1$.

## Thicker islands

**Student:** I still doubt the threshold. A twin several layers thick pays for its boundary once and collects $d$ from each layer. It could grow when a single layer cannot.

**Lecturer:** It could, and this is where the single layer of premise 2 enters. Replace that premise by a cylinder of $j$ layers that grows sideways at fixed $j$, and assume an edge energy $jb$ per unit length. Its free energy is

$$G^{(j)}=2\pi r\,jb-\pi r^2(jd-t).$$

Equation (3) applies with $jb$ in place of $b$ and $jd-t$ in place of $u$. For $jd>t$ the barrier is

$$W^{(j)}=\frac{\pi j^2b^2}{jd-t}.$$

When $d>t$, subtracting the barrier of the single layer gives

$$W^{(j)}-W^{(1)}=\pi b^2\,\frac{(j-1)\,[\,jd-(j+1)t\,]}{(jd-t)(d-t)}.$$

For $j\ge2$ the fraction $j/(j+1)$ is at least 2/3. So for $t<2d/3$ the difference is positive for each such $j$, and the single layer has the lowest barrier of all these cylinders. For $2d/3<t<d$ the cylinder of two layers has a lower barrier than the single layer. Equations (4) and (8) are statements about nuclei one layer high.

**Student:** Then how low can the barrier of a thick twin be when the undercooling is below the threshold?

**Lecturer:** Use the identity

$$W^{(j)}-\frac{4\pi b^2t}{d^2}=\frac{\pi b^2\,(jd-2t)^2}{d^2\,(jd-t)}.$$

Its right side is not negative for $jd>t$. Whatever the thickness,

$$W^{(j)}\ge\frac{4\pi b^2t}{d^2}=4x\,W_{\rm mat}.\tag{13}$$

Below the threshold $x>1$, so each of these cylinders faces more than four times the matrix barrier.

## A model germanium facet

**Student:** What does this give for a (111) germanium facet at an undercooling of 2 K?

**Lecturer:** We represent the facet by a model with assumed round parameters, so the results belong to the model. Assume a melting temperature of 1200 K, a latent heat of 2.7 × 10⁹ J/m³, a layer height of 0.33 nm, a step energy of 2 × 10⁻¹¹ J/m and a twin energy of 20 mJ/m².

The temperature is 1198 K, and equation (1) gives a driving force $d$ of 1.49 mJ/m². By equation (3) the critical matrix island has a radius of 13.5 nm and a barrier of 5.28 eV, which makes $B$ equal to 51.2. The cubic cell of the diamond structure has the edge $\sqrt3\,h$ and holds eight atoms, so the volume per atom is $ah=(\sqrt3\,h)^3/8$ and $a=3\sqrt3\,h^2/8$. The critical island then holds 8060 atoms, which meets the premise of many atoms.

**Student:** The assumed twin energy is larger than that driving force. I cannot put it into equation (8).

**Lecturer:** You cannot, because $x$ is 13.5. Equation (4) puts the threshold at 26.9 K, above our undercooling of 2 K. The steady nucleation rate of twin islands one layer high is zero, and so are $R$ and $P$. By equation (13), a thicker twin cylinder faces a barrier of at least 2760 times $kT$, against 51.2 times $kT$ for the matrix island.

**Student:** Then how small would the twin energy have to be for twins to compete on this facet?

**Lecturer:** Keep the other parameters and assume in turn the four smaller twin energies in the table. All four lie below $2d/3$, where the single layer has the lowest barrier. The entries follow from equations (3), (8), (12) and (10).

| $t$ (mJ/m²) | $W_{\rm tw}/kT$ | $R$ | $P$ | $R'$ |
|---|---|---|---|---|
| 0.02 | 51.9 | 0.497 | 0.332 | 0.494 |
| 0.1 | 54.9 | 0.0249 | 0.0243 | 0.0240 |
| 0.3 | 64.1 | 2.37 × 10⁻⁶ | 2.37 × 10⁻⁶ | 2.12 × 10⁻⁶ |
| 0.9 | 130 | 6.56 × 10⁻³⁵ | 6.56 × 10⁻³⁵ | 4.12 × 10⁻³⁵ |

From the first row to the last, $R$ falls by 33.9 powers of ten, while the prefactor ratio $R'/R$ goes from 0.993 to 0.628. By equation (11) the square root in that ratio changes the logarithm of $R$ by at most 0.98 percent.

For prescribed odds $R$, put $\Lambda=\ln(1/R)$ in equation (9). Then $Bx=\Lambda(1-x)$, and solving for $t=xd$ gives

$$t=\frac{\Lambda}{B+\Lambda}\,d.$$

With equal prefactors, odds of at least 10⁻⁶ on this model facet at 2 K undercooling require a twin energy of at most 0.316 mJ/m², which is the fraction 0.213 of the driving force.